# Reading a trench's bottom-to-top thickness ratio at two cycle counts: test program

```python
"""Bottom-to-top thickness ratio R(N) of a film after N deposition cycles.

Result under test: with steady growth at the top, R(100)=0.90 and R(500)=0.98
give a floor growth rate equal to that of the top (rate_ratio = 1) and an
equivalent delay of ten cycles, in the law R = rate_ratio * (1 - delay / N).
Top: flat surface beside the trench mouth. Bottom: trench floor.
Coverage: fraction of the saturated precursor layer reached in one pulse.
Transport: molecules fly from wall to wall and leave with a cosine law.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# Data of the exercise and rough process values for copper
n1, n2 = 100, 500
ratio1, ratio2 = 0.90, 0.98
growth_nm = 0.05
width_nm, depth_nm = 200.0, 2000.0
temperature_K, pressure_Torr = 450.0, 0.1
molar_mass_g, atoms_per_molecule = 470.0, 2
sticking0, pulse_s = 0.01, 1.0
copper_density, copper_molar_mass = 8.96, 63.55  # g/cm3, g/mol
thickness_error_nm = 0.1
molecule_diameter_nm = 1.0


def invert(r1, r2):
    """Growth-rate ratio and delay from the ratios at n1 and n2 cycles."""
    gain = n2 * r2 - n1 * r1
    return gain / (n2 - n1), n1 * n2 * (r2 - r1) / gain


rate_ratio, delay = invert(ratio1, ratio2)
assert abs(rate_ratio - 1) < 1e-12 and abs(delay - 10) < 1e-10

# Inversion tested on films built cycle by cycle with known rate and delay
for true_rate, true_delay in [(1.0, 10), (0.93, 17), (0.90, 0), (1.04, 6)]:
    bottom, seen = 0.0, {}
    for cycle in range(1, n2 + 1):
        if cycle > true_delay:
            bottom += true_rate * growth_nm
        seen[cycle] = bottom / (cycle * growth_nm)
    found = invert(seen[n1], seen[n2])
    assert np.allclose(found, (true_rate, true_delay), atol=1e-8)

# Different onsets with the same total loss
cycles = np.arange(1, n2 + 1)
histories = {
    "10 idle cycles": np.where(cycles <= 10, 0.0, 1.0),
    "20 half-rate cycles": np.where(cycles <= 20, 0.5, 1.0),
    "exponential onset": 1 - (10 / 11) ** cycles,
}
history_ratios = {}
for name, fraction in histories.items():
    film = np.cumsum(fraction)
    pair = film[n1 - 1] / n1, film[n2 - 1] / n2
    history_ratios[name] = pair
    assert abs(pair[0] - (1 - delay / n1)) < 2e-5
    assert abs(pair[1] - (1 - delay / n2)) < 2e-5

# Rounding of both ratios to whole percents
corners = [invert(ratio1 + a, ratio2 + b)
           for a in (-0.005, 0.005) for b in (-0.005, 0.005)]
rate_range = min(c[0] for c in corners), max(c[0] for c in corners)
delay_range = min(c[1] for c in corners), max(c[1] for c in corners)

# Independent thickness errors: linear propagation against sampling
top1, top2 = growth_nm * n1, growth_nm * n2
bottom1, bottom2 = ratio1 * top1, ratio2 * top2
err1 = thickness_error_nm * np.sqrt(1 + ratio1**2) / top1
err2 = thickness_error_nm * np.sqrt(1 + ratio2**2) / top2
gain = n2 * ratio2 - n1 * ratio1
rate_error = np.hypot(n1 * err1, n2 * err2) / (n2 - n1)
delay_error = np.hypot((n1 * n2 - delay * n1) / gain * err1,
                       (n1 * n2 - delay * n2) / gain * err2)
noise = rng.normal(0, thickness_error_nm, (4, 100000))
sample_rate, sample_delay = invert((bottom1 + noise[0]) / (top1 + noise[1]),
                                   (bottom2 + noise[2]) / (top2 + noise[3]))
# five percent allows for the curvature left out by linear propagation
assert abs(sample_rate.std() / rate_error - 1) < 0.05
assert abs(sample_delay.std() / delay_error - 1) < 0.05

# Alternative: the top has a head start and the bottom has no delay
head_start = n1 / ratio1 - n1
head_ratio2 = n2 / (n2 + head_start)
head_top1 = growth_nm * (n1 + head_start)
assert round(100 * head_ratio2) == round(100 * ratio2)

# Alternative: the top is itself delayed; solve for the straight bottom line
top_delay = 5
slope, intercept = np.linalg.solve(
    [[n1, 1], [n2, 1]],
    [ratio1 * (n1 - top_delay), ratio2 * (n2 - top_delay)])
bottom_delay_if_top_delayed = -intercept / slope

# Gas kinetics, with its numerical factors tested by Maxwell sampling
mass = molar_mass_g * 1e-3 / const.N_A
thermal = const.k * temperature_K
gas_density = pressure_Torr * const.torr / thermal
mean_speed = np.sqrt(8 * thermal / (np.pi * mass))
wall_flux = gas_density * mean_speed / 4
velocity = rng.normal(0, np.sqrt(thermal / mass), (2, 200000, 3))
sample_speed = np.linalg.norm(velocity[0], axis=1).mean()
relative_speed = np.linalg.norm(velocity[0] - velocity[1], axis=1).mean()
sample_flux = gas_density * np.maximum(velocity[0, :, 0], 0).mean()
assert abs(sample_speed / mean_speed - 1) < 0.01
assert abs(sample_flux / wall_flux - 1) < 0.015
assert abs(relative_speed / sample_speed / np.sqrt(2) - 1) < 0.01
free_path_nm = 1e9 / (np.sqrt(2) * np.pi * gas_density
                      * (molecule_diameter_nm * 1e-9) ** 2)
atom_density_nm3 = copper_density / copper_molar_mass * const.N_A * 1e-21
site_density_nm2 = growth_nm * atom_density_nm3 / atoms_per_molecule
fill_time = site_density_nm2 * 1e18 / (sticking0 * wall_flux)


def view_factors(width, segments=40):
    """Exact strip-averaged factors; last element is the floor."""
    edges = np.linspace(0, depth_nm, segments + 1)
    step = edges[1]
    gap = step * np.abs(np.subtract.outer(np.arange(segments),
                                          np.arange(segments)))

    def string(distance):
        return np.sqrt(width**2 + distance**2)

    factors = np.zeros((segments + 1, segments + 1))
    factors[:-1, :-1] = (string(gap + step) + string(gap - step)
                         - 2 * string(gap)) / (2 * step)
    direct = (string(edges) - edges) / width
    end_to_walls = direct[:-1] - direct[1:]
    factors[-1, :-1] = end_to_walls[::-1]
    factors[:-1, -1] = end_to_walls[::-1] * width / (2 * step)
    opening = np.append(end_to_walls * width / (2 * step), direct[-1])
    return factors, opening


def arriving_flux(factors, opening, sticking):
    """Flux on each element in units of the flux on the flat top."""
    system = np.eye(len(opening)) - factors * (1 - sticking)
    return np.linalg.solve(system, opening)


factors, opening = view_factors(width_nm)
assert np.allclose(factors.sum(axis=1) + opening, 1, atol=1e-10)
only_floor = np.zeros(len(opening))
only_floor[-1] = 1.0
transmission = arriving_flux(factors, opening, only_floor)[-1]

# Ballistic tracing of the same trench, floor absorbing, walls re-emitting
particles = 60000
sine = rng.uniform(-1, 1, particles)
tangent = sine / np.sqrt(1 - sine**2)
start = rng.uniform(0, width_nm, particles)
position = np.where(tangent > 0, width_nm - start, start) / np.abs(tangent)
reached = 0
while position.size:
    reached += np.count_nonzero(position >= depth_nm)
    position = position[(position > 0) & (position < depth_nm)]
    sine = rng.uniform(-1, 1, position.size)
    position = position + width_nm * sine / np.sqrt(1 - sine**2)
traced = reached / particles
# sampling error is about 0.002
assert abs(traced - transmission) < 0.01


def floor_coverage(width, pulse, steps=100):
    """Floor coverage after one pulse on a freshly prepared surface."""
    matrix, source = view_factors(width)
    coverage = np.zeros(len(source))
    dose = pulse / fill_time / steps
    for _ in range(steps):
        flux = arriving_flux(matrix, source, sticking0 * (1 - coverage))
        coverage = 1 - (1 - coverage) * np.exp(-flux * dose)
    return coverage[-1]


def underdosed_ratio(pulse, total, block=50):
    """Bottom-to-top ratio when every pulse is too short; trench narrows."""
    top_coverage = 1 - np.exp(-pulse / fill_time)
    floor_sum = 0.0
    for first in range(0, total, block):
        wall = growth_nm * top_coverage * (first + block / 2)
        floor_sum += block * floor_coverage(width_nm - 2 * wall, pulse)
    return floor_sum / (total * top_coverage)


short_pulse = brentq(lambda t: underdosed_ratio(t, n1) - ratio1,
                     0.05 * fill_time, 15 * fill_time, xtol=1e-8)
short_ratio1 = underdosed_ratio(short_pulse, n1)
short_ratio2 = underdosed_ratio(short_pulse, n2)
assert short_ratio2 < short_ratio1 - 0.002
assert abs(floor_coverage(width_nm, short_pulse, 100)
           - floor_coverage(width_nm, short_pulse, 200)) < 0.005

final_width = width_nm - 2 * top2
needed = [brentq(lambda t: floor_coverage(w, t, 200) - 0.999,
                 fill_time, 60 * fill_time, xtol=1e-6)
          for w in (width_nm, final_width)]
assert needed[0] < needed[1] < pulse_s

# Touching hemispherical islands on a square lattice: mean thickness.
# Geometry only: growth of 0.05 nm per cycle normal to the copper surface
# gives a radius of at most 5 nm after 100 cycles, too little for contact
# at the island spacing computed below.
grid = (np.arange(800) + 0.5) / 800 - 0.5
x, y = np.meshgrid(grid, grid)
mean_height = np.sqrt(np.maximum(0.25 - x**2 - y**2, 0)).mean()
assert abs(mean_height - np.pi / 12) < 1e-4
island_spacing = 12 * bottom1 / np.pi
nuclei_cm2 = 1e14 / island_spacing**2

print(f"Growth per cycle at top: {growth_nm:.2f} nm")
print(f"Top at {n1}, {n2} cycles: {top1:.2f}, {top2:.2f} nm")
print(f"Bottom at {n1}, {n2} cycles: {bottom1:.2f}, {bottom2:.2f} nm")
print(f"Missing film: {top1-bottom1:.2f}, {top2-bottom2:.2f} nm")
print(f"Missing cycles: {n1*(1-ratio1):.2f}, {n2*(1-ratio2):.2f}")
print(f"Gain between counts, top: {top2-top1:.2f} nm")
print(f"Gain between counts, bottom: {bottom2-bottom1:.2f} nm")
print(f"Growth-rate ratio r: {rate_ratio:.4f}")
print(f"Equivalent delay d: {delay:.2f} cycles")
print(f"Bottom at {n2} if proportional: {ratio1*top2:.2f} nm")
for count in (200, 1000):
    print(f"Ratio at {count}: delay {1-delay/count:.3f}, "
          f"proportional {ratio1:.3f}")
for name, pair in history_ratios.items():
    print(f"{name}: ratios {pair[0]:.4f}, {pair[1]:.4f}")
print(f"Rounding range of r: {rate_range[0]:.4f} to {rate_range[1]:.4f}")
print(f"Rounding range of d: {delay_range[0]:.2f} to "
      f"{delay_range[1]:.2f} cycles")
print(f"Assumed thickness error: {thickness_error_nm:.2f} nm")
print(f"Error of r found from the ratios: {rate_error:.4f}")
print(f"Error of d found from the ratios: {delay_error:.2f} cycles")
print(f"Top head start giving {ratio1:.2f}: {head_start:.2f} cycles")
print(f"Head-start ratio at {n2}: {head_ratio2:.4f}")
print(f"Head-start top at {n1}: {head_top1:.2f} nm")
print(f"If top delay is {top_delay} cycles: r = {slope:.4f}")
print(f"  bottom delay then: {bottom_delay_if_top_delayed:.2f} cycles")
print(f"Trench width, depth: {width_nm:.0f}, {depth_nm:.0f} nm")
print(f"Temperature: {temperature_K:.0f} K")
print(f"Precursor pressure: {pressure_Torr:.2f} Torr")
print(f"Precursor molar mass: {molar_mass_g:.0f} g/mol")
print(f"Initial sticking probability: {sticking0:.3f}")
print(f"Molecules per cycle: {site_density_nm2:.2f} per nm2")
print(f"Assumed molecule diameter: {molecule_diameter_nm:.1f} nm")
print(f"Mean free path, precursor alone: {free_path_nm/1000:.0f} micrometre")
print(f"Transmission to floor, matrix: {transmission:.3f}")
print(f"Transmission to floor, traced: {traced:.3f}")
print(f"Flat-surface filling time constant: {fill_time*1000:.2f} ms")
print(f"Underdosed pulse: {short_pulse*1000:.2f} ms")
print(f"Underdosed ratio at {n1}: {short_ratio1:.3f}")
print(f"Underdosed ratio at {n2}: {short_ratio2:.3f}")
print(f"Trench width after {n2} cycles: {final_width:.0f} nm")
print(f"Pulse for 99.9% floor coverage, start: {needed[0]*1000:.0f} ms")
print(f"Pulse for 99.9% floor coverage, end: {needed[1]*1000:.0f} ms")
print(f"Process pulse: {pulse_s*1000:.0f} ms")
print(f"Island spacing for contact at {n1}: {island_spacing:.1f} nm")
print(f"Island height at contact: {island_spacing/2:.1f} nm")
print(f"Nucleus density for contact: {nuclei_cm2:.1e} per cm2")
print("finished without a failed check")
```

Printed output:

```
Growth per cycle at top: 0.05 nm
Top at 100, 500 cycles: 5.00, 25.00 nm
Bottom at 100, 500 cycles: 4.50, 24.50 nm
Missing film: 0.50, 0.50 nm
Missing cycles: 10.00, 10.00
Gain between counts, top: 20.00 nm
Gain between counts, bottom: 20.00 nm
Growth-rate ratio r: 1.0000
Equivalent delay d: 10.00 cycles
Bottom at 500 if proportional: 22.50 nm
Ratio at 200: delay 0.950, proportional 0.900
Ratio at 1000: delay 0.990, proportional 0.900
10 idle cycles: ratios 0.9000, 0.9800
20 half-rate cycles: ratios 0.9000, 0.9800
exponential onset: ratios 0.9000, 0.9800
Rounding range of r: 0.9925 to 1.0075
Rounding range of d: 8.82 to 11.17 cycles
Assumed thickness error: 0.10 nm
Error of r found from the ratios: 0.0097
Error of d found from the ratios: 3.36 cycles
Top head start giving 0.90: 11.11 cycles
Head-start ratio at 500: 0.9783
Head-start top at 100: 5.56 nm
If top delay is 5 cycles: r = 0.9990
  bottom delay then: 14.41 cycles
Trench width, depth: 200, 2000 nm
Temperature: 450 K
Precursor pressure: 0.10 Torr
Precursor molar mass: 470 g/mol
Initial sticking probability: 0.010
Molecules per cycle: 2.12 per nm2
Assumed molecule diameter: 1.0 nm
Mean free path, precursor alone: 105 micrometre
Transmission to floor, matrix: 0.241
Transmission to floor, traced: 0.238
Flat-surface filling time constant: 2.78 ms
Underdosed pulse: 4.47 ms
Underdosed ratio at 100: 0.900
Underdosed ratio at 500: 0.884
Trench width after 500 cycles: 150 nm
Pulse for 99.9% floor coverage, start: 20 ms
Pulse for 99.9% floor coverage, end: 21 ms
Process pulse: 1000 ms
Island spacing for contact at 100: 17.2 nm
Island height at contact: 8.6 nm
Nucleus density for contact: 3.4e+11 per cm2
finished without a failed check
```
